# Trapped oxide charge from Fowler-Nordheim voltage shifts in both polarities

## Problem

An n-channel transistor has a thermal SiO2 gate oxide of thickness \(d=20\) nm and relative permittivity 3.9. The gate is n+ polysilicon, and the grounded source and drain supply the inversion layer. The gate voltage needed for a Fowler-Nordheim current density of \(10^{-6}\) A/cm² is read in both polarities, before and after electrons have been trapped in the oxide. At this fixed current the gate voltage shifts by

- \(\Delta V_+=+1.10\) V for injection from silicon (gate positive),
- \(\Delta V_-=-0.80\) V for injection from the gate (gate negative).

Take a tunnelling barrier \(\Phi=3.1\) eV at both electrodes and an oxide tunnelling mass \(m=0.42\,m_0\).

1. Find the areal density \(N\) of the trapped electrons and their centroid \(X\), measured from the gate. Assume that the charge is laterally uniform, lies outside both tunnelling regions and stays the same during the two readings.
2. Find the tunnelling distance and compare it with the centroid.
3. Find what the two formulas would return if the same density lay 2 nm from silicon.
4. Estimate the effect of gate depletion, silicon accumulation and the discreteness of the electrons.

## Solution

### 1. Density and centroid

Let \(x\) run from the gate (\(x=0\)) to silicon (\(x=d\)), and let the field \(E\) be positive when it points towards silicon. The electrons have volume density \(n(x)\), with
\[
N=\int_0^d n\,dx,\qquad X=\frac1N\int_0^d x\,n\,dx .
\]
Their charge density is \(-qn\), so Gauss's law reads \(dE/dx=-qn/\varepsilon\). The oxide voltage, gate minus silicon, is \(V=\int_0^d E\,dx\). The gate voltage differs from it by the work-function difference of the electrodes, which is constant, and by the band bending in them. Changes in the band bending are neglected until part 4, so gate and oxide voltages shift equally.

**What fixed current fixes.** An electron tunnels from the cathode to the point where the barrier falls to its own energy. With no trapped charge on this path, the barrier there is set by the cathode field alone. Equal current at equal temperature therefore means equal cathode field, whatever the detailed current law.

**Injection from silicon.** The cathode is at \(x=d\), and \(E(d)=F\) is fixed. Integration by parts brings in the field at that end:
\[
V=\Big[xE\Big]_0^d-\int_0^d x\frac{dE}{dx}\,dx
=Fd+\frac q\varepsilon\int_0^d x\,n\,dx
=Fd+\frac{qNX}{\varepsilon}.
\]
The fresh oxide has \(V=Fd\), hence
\[
\Delta V_+=\frac{qNX}{\varepsilon}.
\]

**Injection from the gate.** Now \(E(0)=-F\) is fixed. The integration constant is chosen so that the boundary term at silicon vanishes:
\[
V=\Big[(x-d)E\Big]_0^d-\int_0^d (x-d)\frac{dE}{dx}\,dx
=-Fd-\frac q\varepsilon\int_0^d(d-x)\,n\,dx ,
\]
so that
\[
\Delta V_-=-\frac{qN(d-X)}{\varepsilon}.
\]
In each polarity the charge counts in proportion to its distance from the anode. The two reference currents could differ, since each shift is taken against its own fresh reading.

**Inversion.** Subtracting the shifts removes \(X\):
\[
\Delta V_+-\Delta V_-=\frac{qN}{\varepsilon}\,(X+d-X)=\frac{qNd}{\varepsilon}.
\]
Dividing \(\Delta V_+\) by this difference removes \(N\). Therefore
\[
\boxed{N=\frac{\varepsilon(\Delta V_+-\Delta V_-)}{qd},\qquad
X=d\,\frac{\Delta V_+}{\Delta V_+-\Delta V_-}}
\]

With \(q/\varepsilon=4.640\) V nm,
\[
N=\frac{1.90\ \text{V}}{(4.640\ \text{V nm})(20\ \text{nm})}=0.0205\ \text{nm}^{-2}=2.05\times10^{12}\ \text{cm}^{-2},
\]
\[
X=20\ \text{nm}\times\frac{1.10}{1.90}=11.6\ \text{nm}.
\]
The centroid is 8.4 nm from silicon. Equal shift magnitudes would have put it at mid-oxide; the larger positive shift moves it towards silicon.

One polarity alone gives either \(NX\) or \(N(d-X)\), which does not separate density from position. Two polarities give two moments of \(n(x)\) and not its shape. A single hump and a pair of separate clumps, both with the \(N\) and \(X\) found here, were put into a numerical solution of Poisson's equation and an energy-integrated tunnelling current. Both returned shifts of 1.100 V and −0.800 V, with and without image lowering of the barrier.

**Reading errors.** Write \(p=\Delta V_+\), \(r=|\Delta V_-|\) and \(S=p+r\). Differentiating \(X=dp/S\) gives \(\delta X=d\,(r\,\delta p-p\,\delta r)/S^2\). Errors of 10 mV with opposite signs in \(p\) and \(r\) move \(X\) by \(20\times1.90\times0.01/1.90^2\approx0.1\) nm. Errors of equal sign change \(N\) by \(0.02/1.90\approx1\%\).

### 2. Tunnelling distance

For a triangular barrier, the Fowler-Nordheim law is
\[
J=AF^2e^{-B/F},\qquad B=\frac{4\sqrt{2m}\,\Phi^{3/2}}{3\hbar q}.
\]
Here \(A=q^3m_0/(8\pi h\,m\,\Phi)=1.184\times10^{-6}\) A/V², which assumes a free-electron supply with a deep Fermi sea in the cathode, and \(B=241.6\) MV/cm. An inversion layer is shallower: cutting the supply off 0.1 to 0.2 eV below the Fermi level raises the zero-temperature field found below by about 0.05 to 0.2 MV/cm. With the electron supply taken at zero temperature, the energy-integrated current reaches \(10^{-6}\) A/cm² at \(F=7.59\) MV/cm, or 15.2 V across the fresh oxide; at 300 K the field would be about 7.53 MV/cm. At 7.59 MV/cm the closed law gives a current 3% higher than the zero-temperature integral.

At distance \(y\) from the cathode the barrier is \(\Phi-qFy\). An electron at the Fermi level leaves it at
\[
y_t=\frac{\Phi}{qF}=\frac{3.1\ \text{V}}{0.759\ \text{V/nm}}=4.1\ \text{nm}.
\]
Electrons below the Fermi level tunnel somewhat farther: a sheet of the full density at \(y_t\) still gives a shift 16 mV short of part 1, and the gap falls below 1 mV at about 4.4 nm. The region between the two tunnelling regions thus runs from about 4.4 to 15.6 nm, and the centroid at 11.6 nm lies inside it. This is necessary for the assumption of part 1 but does not prove it, because a centroid does not exclude tails near the electrodes.

### 3. Charge inside a tunnelling region

Put a sheet of density \(N\) at distance \(a<y_t\) from the cathode. The cathode field becomes \(F+f\), with \(f\) to be found, and beyond the sheet the field is larger by \(qN/\varepsilon\). The barrier is
\[
U(y)=\Phi-q(F+f)y-\frac{q^2N}{\varepsilon}(y-a)\,\theta(y-a),
\]
where \(\theta\) is the unit step. To leading exponential order, fixed current means a fixed value of \(\int\sqrt U\,dy\). For weak charge, expand to first order in \(f\) and \(N\). The shift of the end point contributes nothing at this order, since \(U\) vanishes there. With \(\Phi-qFy=qF(y_t-y)\), the condition is
\[
f\int_0^{y_t}\frac{y\,dy}{\sqrt{y_t-y}}
+\frac{qN}{\varepsilon}\int_a^{y_t}\frac{(y-a)\,dy}{\sqrt{y_t-y}}=0 .
\]
Put \(s=y_t-y\) and \(L=y_t-a\) in the second integral:
\[
\int_0^L\frac{L-s}{\sqrt s}\,ds=2L^{3/2}-\tfrac23L^{3/2}=\tfrac43L^{3/2}.
\]
The first integral is the case \(a=0\), which gives \(\tfrac43y_t^{3/2}\). Hence
\[
f=-\frac{qN}{\varepsilon}\,g,\qquad g=\left(1-\frac a{y_t}\right)^{3/2}.
\]
The voltage magnitude is \((F+f)d+qN(d-a)/\varepsilon\), so its shift is
\[
|\Delta V|=\frac{qN}{\varepsilon}\,\big[d-a-d\,g\big].
\]
At \(a=y_t\) this joins the result of part 1. At \(a=0\) it vanishes: a sheet at the cathode surface is not seen by injection from that electrode.

For \(a=2\) nm from silicon, \(g=0.364\) and \(qN/\varepsilon=0.0950\) V/nm, so
\[
\Delta V_+\approx0.0950\,(18-7.28)=1.02\ \text{V}.
\]
The numerical solution for the full density gives 0.986 V. Two effects are left out of the weak-charge law. The finite strength of the charge, taken alone at a fixed exponent for electrons at the Fermi level, raises the shift slightly, to 1.027 V. The energy spread of the electrons then lowers it to 0.986 V. For gate injection the sheet lies near the anode, outside that tunnelling region, and \(\Delta V_-=-0.0950\times2=-0.190\) V.

Inserted into the boxed formulas, 0.986 V and −0.190 V return \(1.27\times10^{12}\) cm⁻², which is 62% of the true density, and a distance from silicon of 3.2 nm instead of 2 nm. These digits depend on the deep electron supply: with the supply cut off 0.1 to 0.2 eV below the Fermi level, the shift becomes 1.00 to 1.03 V, the returned density 63 to 64% and the distance 3.1 to 3.2 nm.

The weak-charge law shows how such a sheet can be recognised. The apparent distance from silicon is
\[
d\,\frac{|\Delta V_-|}{\Delta V_+-\Delta V_-}=\frac{d\,a}{d-a-dg+a}=\frac a{1-g}.
\]
It rises from \(\tfrac23y_t\) as \(a\to0\) to \(y_t\) at \(a=y_t\), so it stays within the tunnelling region. A mixture of near and distant charge can still give a centroid in the middle of the oxide and escape notice.

### 4. Neglected effects

**Gate depletion.** During silicon injection the field at the gate, which is the anode, rises by \(qN/\varepsilon=0.95\) MV/cm, from 7.59 to 8.54 MV/cm. The positive gate is depleted of electrons to a width \(w\). For doping \(N_g\), charge balance gives \(qN_gw=\varepsilon F_g\), where \(F_g\) is the oxide field at the gate. The voltage drop is
\[
\frac{qN_gw^2}{2\varepsilon_{\rm Si}}=\frac{(\varepsilon F_g)^2}{2q\,\varepsilon_{\rm Si}N_g}.
\]
For \(N_g=10^{20}\) cm⁻³ and \(\varepsilon_{\rm Si}=11.7\,\varepsilon_0\) this abrupt-edge estimate is 0.207 V in the fresh device. The smooth edge of the depleted layer adds about 0.04 V, which cancels in the change. The width \(w\approx1.6\) nm is smaller than the mean dopant spacing of about 2.2 nm, so this continuum picture is only a rough guide. The estimate grows by the factor \((8.54/7.59)^2\), an increase of 55 mV. This part of \(\Delta V_+\) does not belong to the oxide and must be subtracted.

**Silicon accumulation.** During gate injection the oxide field at silicon, \(F_s\), rises by the same amount, from 7.59 to 8.54 MV/cm. The field just inside silicon follows from \(\varepsilon_{\rm Si}E_s=\varepsilon F_s\). Multiplying Poisson's equation by the potential gradient and integrating over the hole layer gives
\[
\tfrac12\varepsilon_{\rm Si}E_s^2=k_BT\,N_v\,\mathcal F_{3/2}(\eta).
\]
Here \(E_s\) is the surface field in silicon, \(N_v\) the valence density of states, \(\mathcal F_{3/2}\) the normalised Fermi-Dirac integral and \(k_BT\eta\) the depth of the Fermi level below the valence-band edge at the surface. With \(N_v=3\times10^{19}\) cm⁻³ at 300 K, the band bending grows by 16 mV. This treats the holes classically. Quantum confinement pushes them away from the surface and makes the change larger: effective-mass Schrödinger-Poisson estimates give about 40 mV, with a spread of a few millivolts for different choices of the hole masses.

**Discrete electrons.** Suppose that the electrons lie at random in a plane at distance \(z\) from the cathode. With the cathode treated as a conductor and the anode ignored, one electron changes the cathode field at lateral distance \(\rho\) by \(e=qz/[2\pi\varepsilon(\rho^2+z^2)^{3/2}]\). Random placement gives the variance
\[
\sigma^2=N\int_0^\infty e^2\,2\pi\rho\,d\rho
=\frac{Nq^2z^2}{2\pi\varepsilon^2}\cdot\frac1{4z^4}
=\frac{Nq^2}{8\pi\varepsilon^2z^2}.
\]
For \(z=8.4\) nm this is \(\sigma\approx0.16\) MV/cm. Including the images in the anode lowers it to 0.140 MV/cm at silicon; the value at the gate is 0.086 MV/cm.

The current favours the less screened spots. Its logarithmic slope is \(s=d\ln J/dF=(2+B/F)/F=4.45\) per MV/cm. For a Gaussian spread the mean current rises by the factor \(e^{s^2\sigma^2/2}\), equivalent to a field \(s\sigma^2/2\). The shift is therefore too small by about \(d\,s\sigma^2/2\), or 87 mV for silicon injection. Averaging the exponential over the random positions, without the Gaussian approximation, gives 81 mV for silicon injection and 32 mV for gate injection. These are estimates, since they let the current follow the local field at the cathode surface.

**Together.** The shifts that belong to a uniform charge in the oxide are
\[
\Delta V_+\approx1.100-0.055+0.081=1.126\ \text{V},
\]
\[
\Delta V_-\approx-(0.800-0.016+0.032)=-0.816\ \text{V}.
\]
They give \(N\approx2.09\times10^{12}\) cm⁻² and \(X\approx11.6\) nm. These figures use the classical 16 mV for accumulation. With 40 mV instead, \(\Delta V_-\approx-0.792\) V, \(N\approx2.07\times10^{12}\) cm⁻² and \(X\approx11.7\) nm. The density changes by only 1 to 2% because larger terms partly cancel: relative to the 1.90 V sum, discreteness contributes about +6%, gate depletion −3% and accumulation −1% (classical) or −2% (with confinement).

### Relation to real oxides

The barrier, mass, gate doping and density of states are rough typical values for this structure. An oxide of 20 nm is thick for logic transistors and suits high-voltage ones. The largest field, 8.5 MV/cm, is below the rough 10 MV/cm at which good thermal oxide breaks down, but the reading is itself a stress and can change the trapped charge. Real stressed oxides may also hold positive charge. Outside the tunnelling regions the formulas then return net moments: \(0.2\times10^{12}\) cm⁻² of positive charge lowers the returned density by that amount, about 10% here. With both signs present, \(X\) is in general no longer the centroid of the electrons.

The main computed values are listed in the numerical output.

## Numbers as computed

```
Oxide thickness: 20.0 nm
Oxide relative permittivity: 3.9 (none)
Shift, silicon injection: 1.100 V
Shift, gate injection: -0.800 V
Fixed current density: 1.0e-06 A/cm2
Barrier: 3.10 eV
Tunnelling mass: 0.42 m0
q/eps: 4.6398 V nm
Sum of shift magnitudes: 1.900 V
RESULT density N: 2.048 1e12 cm^-2
RESULT density N: 0.02048 nm^-2
RESULT centroid from gate: 11.58 nm
RESULT centroid from silicon: 8.42 nm
Fresh oxide voltage magnitude: 15.185 V
Cathode field: 7.593 MV/cm
Tunnelling distance: 4.08 nm
Rise of field across charge: 0.950 MV/cm
Anode field with charge: 8.543 MV/cm
FN coefficient B: 241.6 MV/cm
FN coefficient A: 1.184e-06 A/V2
FN / integrated current: 1.030 (ratio)
FN slope dlnJ/dF: 4.45 per MV/cm
Simulated shifts, one hump: 1.1000 V, -0.8000 V
Simulated shifts, one hump, image: 1.1000 V, -0.8000 V
Simulated shifts, two clumps: 1.1000 V, -0.8000 V
Simulated shifts, two clumps, image: 1.1000 V, -0.8000 V
Near-silicon test: distance a: 2.0 nm
Near-silicon weight (1-a/yt)^1.5: 0.364 (none)
Near-silicon + shift, weak-charge law: 1.018 V
Near-silicon + shift, simulated: 0.986 V
Near-silicon - shift, simulated: -0.190 V
Near-silicon apparent density: 1.267 1e12 cm^-2
Near-silicon apparent distance from Si: 3.23 nm
Gate doping: 1.0e+20 cm^-3
Valence density of states: 3.0e+19 cm^-3
Gate depletion drop, fresh: 0.207 V
Gate depletion change: 55.1 mV
Accumulation change: 16.3 mV
Field spread at silicon: 0.140 MV/cm
Field spread at gate: 0.086 MV/cm
Discrete-charge loss, Si injection: 80.7 mV
Discrete-charge loss, gate injection: 31.9 mV
Corrected shift, Si injection: 1.126 V
Corrected shift, gate injection: -0.816 V
Density with estimated corrections: 2.092 1e12 cm^-2
Centroid from gate with corrections: 11.60 nm
Density change: 2.2 percent
```
